**Electron–lattice equilibration rate: numerical tests and film example**

The program tests the small-gap rate Γ = G(1/Cₑ + 1/Cₗ), where G is the electron–lattice coupling and Cₑ and Cₗ are the heat capacities per volume at the common final temperature. It asserts that this formula matches the Jacobian eigenvalue of a nonlinear Debye-type model at 100 K and 300 K. For a film with electronic heat capacity proportional to temperature, it asserts the late decay rate, the implicit nonlinear solution and the tail delay against direct integration. Further assertions cover the first finite-gap correction, strong electron–spin locking, substrate cooling, delayed heating, depth levelling and, for a band with constant density of states, the electronic heat capacity at 300 K. With rough typical parameters, the weak-pulse rate is 3.56 ps⁻¹, or a relaxation time of 281 fs. The strong pulse has a late rate of 2.62 ps⁻¹ and a tail delay of 0.50 ps in the electron temperature. Adding a spin reservoir replaces the single weak-pulse rate by two, 1.75 and 6.93 ps⁻¹, so the two-body rate need not equal a measured magnetization-recovery rate.

## Program and output

```python
"""
Result under test: two heat reservoirs that exchange energy close a small
temperature gap at the rate Gamma = G*(1/Ce + 1/Cl), evaluated at their
common final temperature Tf.
Te, Tl: electron and lattice temperatures (K); Ce, Cl: heat capacities per
volume (J/cm3/K); G: coupling (J/cm3/K/ps); gamma: Ce/Te (J/cm3/K2).
Time is in ps. The example is a thin ferromagnetic transition-metal film with
rough typical parameters, in the regime of ultrafast optical control.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

gamma, Cl, G = 1.0e-3, 3.6, 1.0
T_start, thickness_nm = 300.0, 10.0
thickness_cm = thickness_nm * 1e-7
debye_T = 400.0


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def linear_rate(coupling, c_electron, c_lattice):
    return coupling * (1 / c_electron + 1 / c_lattice)


# General nonlinear model: Debye lattice and phonon-mediated exchange.
nodes, weights = np.polynomial.legendre.leggauss(80)
y, wy = (nodes + 1) / 2, weights / 2


def lattice_energy(T):
    return 3 * Cl * debye_T * np.sum(wy * y**3 / np.expm1(y * debye_T / T))


def exchange_integral(T):
    return np.sum(wy * y**4 / np.expm1(y * debye_T / T))


def debye_capacity_and_coupling(T):
    x = y * debye_T / T
    thermal = x**2 * np.exp(x) / np.expm1(x)**2
    return 3 * Cl * np.sum(wy * y**2 * thermal), 4 * G * np.sum(wy * y**3 * thermal)


def exchange_from_energies(energies):
    Te = np.sqrt(2 * energies[0] / gamma)
    Tl = brentq(lambda T: lattice_energy(T) - energies[1], 20, 1500,
                xtol=1e-11, rtol=1e-13)
    power = 4 * G * debye_T * (exchange_integral(Te) - exchange_integral(Tl))
    return np.array([-power, power])


debye_results = {}
for T in (100.0, 300.0):
    base = np.array([gamma * T**2 / 2, lattice_energy(T)])
    jacobian = np.zeros((2, 2))
    for j in range(2):
        step = np.zeros(2)
        step[j] = 0.01
        jacobian[:, j] = (exchange_from_energies(base + step)
                          - exchange_from_energies(base - step)) / 0.02
    rates = np.sort(-np.linalg.eigvals(jacobian).real)
    c_debye, g_debye = debye_capacity_and_coupling(T)
    predicted = linear_rate(g_debye, gamma * T, c_debye)
    assert abs(rates[0]) < 1e-7
    assert abs(rates[1] / predicted - 1) < 1e-5
    debye_results[T] = (c_debye, g_debye, rates[1], predicted)


# Film model: Ce = gamma*Te, with constant Cl and G.
def film_rhs(t, temperatures):
    Te, Tl = temperatures
    power = G * (Te - Tl)
    return [-power / (gamma * Te), power / Cl]


def run_pulse(fluence_mJ_cm2):
    absorbed = fluence_mJ_cm2 * 1e-3 / thickness_cm
    Te0 = np.sqrt(T_start**2 + 2 * absorbed / gamma)
    total = gamma * Te0**2 / 2 + Cl * T_start
    Tf = brentq(lambda T: gamma * T**2 / 2 + Cl * T - total,
                T_start, Te0, xtol=1e-12, rtol=1e-14)
    rate = linear_rate(G, gamma * Tf, Cl)
    solution = solve_ivp(film_rhs, (0, 12 / rate), [Te0, T_start],
                         method="DOP853", rtol=1e-12, atol=1e-11,
                         max_step=0.02, dense_output=True).sol
    gap = lambda t: solution(t)[0] - solution(t)[1]
    late_rate = np.log(gap(10 / rate) / gap(11 / rate)) * rate
    assert abs(late_rate / rate - 1) < 1e-3  # remaining gap is finite
    B = Tf + 2 * Cl / gamma
    for t in np.array([0.3, 1.0, 3.0]) / rate:
        Te = solution(t)[0]
        exact_t = (np.log((Te0 - Tf) / (Te - Tf))
                   + B / Tf * np.log((Te0 + B) / (Te + B))) / rate
        assert abs(exact_t - t) < 1e-7
    delay = B / Tf * np.log((Te0 + B) / (Tf + B)) / rate
    t_late = 11 / rate
    measured_delay = t_late - np.log((Te0 - Tf)
                                    / (solution(t_late)[0] - Tf)) / rate
    assert abs(measured_delay - delay) < 1e-3  # finite gap at late time
    return dict(absorbed=absorbed, Te0=Te0, Tf=Tf, rate=rate, late=late_rate,
                delay=delay, solution=solution)


weak, strong = run_pulse(0.02), run_pulse(0.5)
rate_start = linear_rate(G, gamma * T_start, Cl)
assert abs(strong["late"] / rate_start - 1) > 0.2
Tf, rate = weak["Tf"], weak["rate"]
Ce = gamma * Tf
electron_share = Cl / (Ce + Cl)
gap0 = weak["Te0"] - T_start

# Finite-gap correction measured from the differential equations.
small_gap = 0.1
state = [Tf + electron_share * small_gap, Tf - (1 - electron_share) * small_gap]
derivative = film_rhs(0, state)
measured_correction = -(derivative[0] - derivative[1]) / small_gap / rate - 1
predicted_correction = -small_gap / Tf * electron_share**2
assert abs(measured_correction / predicted_correction - 1) < 2e-3
initial_derivative = film_rhs(0, [weak["Te0"], T_start])
initial_rate = -(initial_derivative[0] - initial_derivative[1]) / gap0
first_order_change = -gap0 / Tf * electron_share**2

times = np.linspace(0, 5 / rate, 1001)
numerical = weak["solution"](times)
linear_Te = Tf + electron_share * gap0 * np.exp(-rate * times)
linear_Tl = Tf - (1 - electron_share) * gap0 * np.exp(-rate * times)
error_Te = np.max(np.abs(linear_Te - numerical[0]))
error_Tl = np.max(np.abs(linear_Tl - numerical[1]))
# The error of the linear solution must fall as the square of the gap.
errors = []
for trial_gap in (4.0, 2.0):
    trial_start = [Tf + electron_share * trial_gap,
                   Tf - (1 - electron_share) * trial_gap]
    trial = solve_ivp(film_rhs, (0, 1 / rate), trial_start, method="DOP853",
                      rtol=1e-12, atol=1e-12).y[:, -1]
    errors.append(abs(trial[0] - Tf - electron_share * trial_gap * np.exp(-1)))
assert 3.8 < errors[0] / errors[1] < 4.2

# Spin reservoir: conservative exchange among electron, spin and lattice.
Cs, Ges, Gsl = 0.2, 0.6, 0.03


def three_reservoir_modes(electron_spin_coupling):
    a = electron_spin_coupling
    exchange = np.array([[G + a, -a, -G], [-a, a + Gsl, -Gsl],
                         [-G, -Gsl, G + Gsl]])
    return eigh(exchange, np.diag([Ce, Cs, Cl]))


spin_rates, spin_modes = three_reservoir_modes(Ges)
mode_weights = (spin_modes[0] * Ce) * (spin_modes[0] - spin_modes[2])
locked_rate = linear_rate(G + Gsl, Ce + Cs, Cl)
fast_exchange_rates, _ = three_reservoir_modes(1e4)
assert abs(fast_exchange_rates[1] / locked_rate - 1) < 1e-3

# Heat leakage from the lattice through the film-substrate interface,
# with the substrate held at its starting temperature.
interface_MW_m2K = 200.0
leak = interface_MW_m2K * 1e6 * 1e-4 * 1e-12 / thickness_cm
leak_rates = eigh(np.array([[G, -G], [-G, G + leak]]),
                  np.diag([Ce, Cl]), eigvals_only=True)
cooling_rate = leak / (Ce + Cl)
assert abs(leak_rates[0] / cooling_rate - 1) < 0.01

# Electron heat is released over a thermalization time, not at once.
thermalization = 0.1
x = rate * thermalization
peak_time = np.log(1 / x) / (1 / thermalization - rate)
peak_fraction = x**(x / (1 - x))


def delayed_rhs(t, temperatures):
    source = np.exp(-t / thermalization) / thermalization
    flow = G * (temperatures[0] - temperatures[1])
    return [source - flow / Ce, flow / Cl]


fine_times = np.linspace(0, 1, 10001)
delayed = solve_ivp(delayed_rhs, (0, 1), [0, 0], t_eval=fine_times,
                    method="DOP853", rtol=1e-10, atol=1e-12).y
delayed_gap = delayed[0] - delayed[1]
assert abs(delayed_gap.max() - peak_fraction) < 1e-6
assert abs(fine_times[delayed_gap.argmax()] - peak_time) < 2e-4

# Depth levelling by electron heat conduction, insulated film faces.
conductivity_W_mK = 50.0
diffusivity = conductivity_W_mK * 1e-2 * 1e-12 / Ce
level_time = thickness_cm**2 / (np.pi**2 * diffusivity)
cells = 200
laplacian = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
laplacian[0, 0] = laplacian[-1, -1] = 1
level_rate = (np.linalg.eigvalsh(laplacian)[1] * diffusivity
              * (cells / thickness_cm)**2)
assert abs(level_rate * level_time - 1) < 1e-3

# A band with constant density of states and its upper edge near the Fermi level.
band_edge = 0.3
energy = np.linspace(-3, band_edge, 6601)
k_eV = boltzmann / charge


def band_energy(T):
    occupation = lambda mu: expit(-(energy - mu) / (k_eV * T))
    mu = brentq(lambda m: trapezoid(occupation(m), energy) - 3, -1, 1,
                xtol=1e-14, rtol=1e-14)
    return trapezoid(energy * occupation(mu), energy)


def band_capacity_ratio(T):
    capacity = (band_energy(T + 1) - band_energy(T - 1)) / 2
    return capacity / (np.pi**2 * k_eV**2 * T / 3)


band_cold = band_capacity_ratio(T_start)
band_hot = band_capacity_ratio(strong["Te0"])
assert abs(band_cold - 1) < 0.01

print("INPUTS: rough typical film values")
show("Electron heat coefficient", gamma, "J/(cm3 K2)")
show("Lattice heat capacity", Cl, "J/(cm3 K)")
show("Electron-lattice coupling", G, "J/(cm3 K ps)")
show("Starting temperature", T_start, "K")
show("Film thickness", thickness_nm, "nm")
for name, fluence, p in (("Weak", 0.02, weak), ("Strong", 0.5, strong)):
    show(f"{name} pulse absorbed fluence", fluence, "mJ/cm2")
    show(f"{name} pulse absorbed energy density", p["absorbed"], "J/cm3")
    show(f"{name} pulse initial electron temperature", p["Te0"], "K")
    show(f"{name} pulse final temperature", p["Tf"], "K")
    show(f"{name} pulse linear rate", p["rate"], "1/ps")
    show(f"{name} pulse integrated late rate", p["late"], "1/ps")
    show(f"{name} pulse nonlinear tail delay", p["delay"], "ps")
show("Weak pulse final electron heat capacity", Ce, "J/(cm3 K)")
show("Weak pulse equilibration time", 1000 / rate, "fs")
show("Weak pulse initial gap", gap0, "K")
show("Weak pulse actual initial rate", initial_rate, "1/ps")
show("Actual initial rate change", 100 * (initial_rate / rate - 1), "%")
show("First-order initial rate change", 100 * first_order_change, "%")
show("Largest linear electron temperature error", error_Te, "K")
show("Largest linear lattice temperature error", error_Tl, "K")
show("Linear rate at 300 K", rate_start, "1/ps")
show("Linear rate at 400 K", linear_rate(G, gamma * 400, Cl), "1/ps")
print("NEGLECTED EFFECTS: further rough inputs and sizes")
print(f"Debye temperature: {debye_T:g} K")
for T, (c, g, measured, predicted) in debye_results.items():
    print(f"Debye {T:g} K: Cl={c:.4f} J/(cm3 K), G={g:.4f} J/(cm3 K ps)")
    print(f"Debye {T:g} K rates: Jacobian {measured:.5f}, formula {predicted:.5f} 1/ps")
show("Debye rate change at 300 K", 100 * (debye_results[300.0][2] / rate_start - 1), "%")
show("Spin heat capacity", Cs, "J/(cm3 K)")
print(f"Spin couplings: electron {Ges:g}, lattice {Gsl:g} J/(cm3 K ps)")
print(f"Three-reservoir rates: {spin_rates[1]:.4f}, {spin_rates[2]:.4f} 1/ps")
print(f"Their initial gap weights: {mode_weights[1]:.4f}, {mode_weights[2]:.4f}")
show("Locked electron-spin rate", locked_rate, "1/ps")
print(f"Interface conductance: {interface_MW_m2K:g} MW/(m2 K)")
show("Substrate cooling time", 1 / leak_rates[0], "ps")
show("Fast-mode rate change from cooling", 100 * (leak_rates[1] / rate - 1), "%")
show("Electron thermalization time", thermalization, "ps")
print(f"Delayed heating peak: {peak_fraction:.4f} of sudden gap at {peak_time:.4f} ps")
print(f"Thermal conductivity: {conductivity_W_mK:g} W/(m K)")
show("Electron depth-levelling time", level_time, "ps")
show("Upper band edge above Fermi level", band_edge, "eV")
print(f"Band/linear heat capacity: {band_cold:.4f} at start, {band_hot:.4f} at strong peak")
print("finished without a failed check")
```

It prints:

```
INPUTS: rough typical film values
Electron heat coefficient: 0.001 J/(cm3 K2)
Lattice heat capacity: 3.6 J/(cm3 K)
Electron-lattice coupling: 1 J/(cm3 K ps)
Starting temperature: 300 K
Film thickness: 10 nm
Weak pulse absorbed fluence: 0.02 mJ/cm2
Weak pulse absorbed energy density: 20 J/cm3
Weak pulse initial electron temperature: 360.56 K
Weak pulse final temperature: 305.12 K
Weak pulse linear rate: 3.5551 1/ps
Weak pulse integrated late rate: 3.5551 1/ps
Weak pulse nonlinear tail delay: 0.04893 ps
Strong pulse absorbed fluence: 0.5 mJ/cm2
Strong pulse absorbed energy density: 500 J/cm3
Strong pulse initial electron temperature: 1044 K
Strong pulse final temperature: 426.16 K
Strong pulse linear rate: 2.6243 1/ps
Strong pulse integrated late rate: 2.6239 1/ps
Strong pulse nonlinear tail delay: 0.50412 ps
Weak pulse final electron heat capacity: 0.30512 J/(cm3 K)
Weak pulse equilibration time: 281.28 fs
Weak pulse initial gap: 60.555 K
Weak pulse actual initial rate: 3.0513 1/ps
Actual initial rate change: -14.172 %
First-order initial rate change: -16.866 %
Largest linear electron temperature error: 2.1255 K
Largest linear lattice temperature error: 0.3934 K
Linear rate at 300 K: 3.6111 1/ps
Linear rate at 400 K: 2.7778 1/ps
NEGLECTED EFFECTS: further rough inputs and sizes
Debye temperature: 400 K
Debye 100 K: Cl=1.8110 J/(cm3 K), G=0.4608 J/(cm3 K ps)
Debye 100 K rates: Jacobian 4.86197, formula 4.86197 1/ps
Debye 300 K: Cl=3.2993 J/(cm3 K), G=0.9075 J/(cm3 K ps)
Debye 300 K rates: Jacobian 3.29994, formula 3.29994 1/ps
Debye rate change at 300 K: -8.6171 %
Spin heat capacity: 0.2 J/(cm3 K)
Spin couplings: electron 0.6, lattice 0.03 J/(cm3 K ps)
Three-reservoir rates: 1.7464, 6.9335 1/ps
Their initial gap weights: 0.2722, 0.7278
Locked electron-spin rate: 2.3252 1/ps
Interface conductance: 200 MW/(m2 K)
Substrate cooling time: 195.28 ps
Fast-mode rate change from cooling: 0.012228 %
Electron thermalization time: 0.1 ps
Delayed heating peak: 0.5653 of sudden gap at 0.1605 ps
Thermal conductivity: 50 W/(m K)
Electron depth-levelling time: 0.061831 ps
Upper band edge above Fermi level: 0.3 eV
Band/linear heat capacity: 0.9996 at start, 0.7797 at strong peak
finished without a failed check
```
